# Why a proton on three equivalent sites has a singlet ground state

**Q.** I have a hydroxyl group on silica. Its proton can turn about the Si–O axis and has three equivalent resting places. A threefold axis allows single levels and doublets. What decides which of them is lowest?

**A.** Symmetry alone does not decide it. The form of the energy does. Take one proton of mass $m$ in a fixed frame, with

$$H=-\frac{\hbar^2}{2m}\nabla^2+V(\mathbf x),\qquad V(C\mathbf x)=V(\mathbf x),\qquad C^3=1,$$

where $C$ is the rotation that carries each site to the next. I assume that $V$ is real, bounded below and bounded near every point of the region open to the proton, that this region is connected, and that a bound ground state of energy $E_0$ exists. There is no vector potential, and the wavefunction is single-valued: it returns to its own value after any closed path. The ground level is then an orbital singlet. "Singlet" refers to the spatial wavefunction, since the proton's spin still doubles every level.

The proof has two parts: a ground state cannot have a node, and a doublet cannot avoid one.

**Q.** Why can the ground state not have a node?

**A.** Since $H$ is real, the real and imaginary parts of an eigenfunction are themselves eigenfunctions (or zero), so we may work with real ones. For a normalized real $\psi$ the mean energy is

$$\mathcal E[\psi]=\int\left[\frac{\hbar^2}{2m}|\nabla\psi|^2+V\psi^2\right]d^3x .$$

Replace $\psi$ by $|\psi|$. The potential term is unchanged. Where $\psi\neq0$, the gradient changes at most its sign. Where $\psi=0$ and $\nabla\psi\ne0$, the points form a surface, which has no volume. Where both vanish, the gradient of $|\psi|$ vanishes too. Hence $\mathcal E[|\psi|]=\mathcal E[\psi]$.

Now let $\psi$ be a ground state and expand $|\psi|$ in eigenfunctions with weights $|c_n|^2$ (an integral for any continuum). Then

$$0=\mathcal E[|\psi|]-E_0=\sum_n (E_n-E_0)|c_n|^2 .$$

No term is negative, so each one vanishes and $|\psi|$ contains ground-level components alone. Therefore $u=|\psi|$ also solves $Hu=E_0u$.

**Q.** Could $u$ not touch zero somewhere and still solve the equation?

**A.** No. Suppose $u(\mathbf x_0)=0$. Let $M(s)$ be the mean of $u$ over a sphere of radius $s$ about $\mathbf x_0$. Its derivative is the mean outward slope, which the divergence theorem turns into a volume integral:

$$M'(s)=\frac{1}{4\pi s^2}\int_{\text{ball}}\nabla^2u\,d^3x=\frac1{s^2}\int_0^s\langle\nabla^2u\rangle_t\,t^2dt ,$$

where $\langle\cdot\rangle_t$ is the mean over the sphere of radius $t$. The Schrödinger equation gives $\nabla^2u=(2m/\hbar^2)(V-E_0)u\le Ku$, with $K>0$ an upper bound on the factor near $\mathbf x_0$. Let $M_*$ be the largest value of $M$ for $0\le s\le R$. Then

$$M'(s)\le\frac{K}{s^2}\int_0^sM_*t^2dt=\frac{KM_*s}{3},\qquad M(s)\le\frac{KM_*s^2}{6},$$

where the second relation uses $M(0)=0$. Taking the largest value on the left gives $M_*\le(KR^2/6)M_*$. For $R^2<6/K$ this forces $M_*=0$. Since $u\ge0$ is continuous, it vanishes throughout the ball.

The set of zeros is therefore open. By continuity it is also closed, so in a connected region it is the whole region. But a wavefunction cannot vanish everywhere. Hence $u>0$, and a real ground state keeps one sign. In $d$ dimensions the same steps give $KR^2/(2d)$ in place of $KR^2/6$, so the result also holds on a ring.

**Q.** And how does that exclude a doublet?

**A.** Suppose there were two independent real ground states, $\psi_1$ and $\psi_2$. Pick any point $\mathbf x_0$ and form

$$\chi(\mathbf x)=\psi_2(\mathbf x_0)\psi_1(\mathbf x)-\psi_1(\mathbf x_0)\psi_2(\mathbf x).$$

This is a real ground state, not identically zero, with $\chi(\mathbf x_0)=0$. That has just been ruled out, so the level is single.

Define $(C\psi)(\mathbf x)=\psi(C\mathbf x)$. Since $C$ commutes with $H$, the single real ground state obeys $C\psi=\lambda\psi$ with $\lambda$ real and $\lambda^3=1$. Thus $\lambda=1$: it is unchanged by the rotation.

A doublet has $\lambda=e^{\pm2\pi i/3}$, its two members being complex conjugates of equal energy. Because $1+\lambda+\lambda^2=0$, every combination of them satisfies

$$\psi(\mathbf x)+\psi(C\mathbf x)+\psi(C^2\mathbf x)=0 .$$

A real function with this property must take both signs, so it has a node and cannot be lowest.

**Q.** Can I see what energy the node costs, with numbers for my hydroxyl?

**A.** Put the proton on a ring of radius $r=0.085$ nm, with

$$H=-B\frac{d^2}{d\phi^2}+\frac{V_3}{2}(1-\cos3\phi),\qquad B=\frac{\hbar^2}{2mr^2}=2.872\ \text{meV},$$

and a barrier $V_3=50$ meV. Near a minimum $V\simeq(9V_3/4)\phi^2$, so the harmonic zero-point energy is $\sqrt{B\cdot9V_3/4}=\tfrac32\sqrt{BV_3}=18.0$ meV.

Diagonalization gives a singlet at $E_A=15.73$ meV and a doublet at $E_E=16.35$ meV, both well below the barrier top. They lie below the harmonic value largely because the cosine well is softer than a parabola. Its quartic term is $-(27V_3/16)\phi^4$. With $\langle\phi^2\rangle=\tfrac13\sqrt{B/V_3}$ and $\langle\phi^4\rangle=3\langle\phi^2\rangle^2$, the first-order shift is $-9B/16=-1.6$ meV.

The splitting is $E_E-E_A=0.622$ meV, or $9.97\times10^{-23}$ J. The singlet has no node: its smallest value, at the barrier tops, is 0.18 of its largest.

Now take a normalized real doublet function $\psi$. It has two nodes, and $|\psi|$ has the same energy, but with a kink at each node. Raise $|\psi|$ by a small constant $\eta$ and follow

$$F[f]=\int_0^{2\pi}\left[Bf'^2+(V-E_E)f^2\right]d\phi ,$$

which is negative when the mean energy of $f$ is below $E_E$. Since $F[|\psi|]=0$ and a constant has no slope,

$$F[|\psi|+\eta]=2\eta\int(V-E_E)|\psi|\,d\phi+\eta^2\int(V-E_E)\,d\phi .$$

Between nodes the Schrödinger equation gives $(V-E_E)|\psi|=B|\psi|''$. Integrating over an arc leaves $B$ times the slope of $|\psi|$ at its end minus that at its start. The function falls to zero at the end and rises from zero at the start, so both contributions are negative. Each node borders two arcs, and hence

$$\int(V-E_E)|\psi|\,d\phi=-2B\sum_{\text{nodes}}|\psi'| .$$

The slopes are not zero, because a solution with $\psi=\psi'=0$ at a point vanishes everywhere. So a small positive $\eta$ lowers the energy.

For the doublet function that is even about one site, the slope magnitude is 0.3985 at both nodes. The right side is $-2(2.872)(2)(0.3985)=-4.58$ meV, and direct integration of the left side gives the same value. The best mixture of $|\psi|$ and a constant has energy 16.07 meV, already 0.29 meV below the doublet. Filling in the nodes releases kinetic energy.

**Q.** I usually draw three sites joined by a tunnelling amplitude. Where does the theorem appear there?

**A.** In the sign of the amplitude. Let each site have energy $\varepsilon$ and each pair be joined by $-J$. A state with amplitudes $e^{2\pi ikn/3}/\sqrt3$ on sites $n=0,1,2$ receives hops from both neighbours, so

$$E_k=\varepsilon-J\left(e^{2\pi ik/3}+e^{-2\pi ik/3}\right)=\varepsilon-2J\cos\frac{2\pi k}{3}.$$

Thus $E_A=\varepsilon-2J$ for $k=0$ and $E_E=\varepsilon+J$ for $k=\pm1$. The splitting is $3J$, and here $J=0.622/3=0.207$ meV. A negative $J$ would put the doublet lowest. Redefining the sign of one site function cannot turn one case into the other: it reverses two of the three amplitudes and leaves their product unchanged. When these three states are the lowest ones, the theorem requires $J>0$.

The barrier changes the size of the splitting but not its sign. At fixed $r$, it is 1.58, 0.62 and 0.11 meV for barriers of 25, 50 and 100 meV. With no barrier the levels are $Bk^2$ for integer $k$, and the splitting is $B$. For impenetrable walls the region is no longer connected, the proof stops, and the three sites are degenerate.

I also tested 60 random threefold potentials on the same ring, without requiring mirror symmetry. Each had a nodeless, rotation-invariant ground state. The smallest gap was 1.3 meV.

**Q.** What would give a doublet ground state?

**A.** A phase collected around the loop. If one circuit gives a phase $2\pi f$, each hop carries a third of it, and

$$E_k=\varepsilon-2J\cos\frac{2\pi(k+f)}{3}.$$

At $f=1/2$, the states $k=0$ and $k=-1$ both have energy $\varepsilon-J$, while $k=1$ has $\varepsilon+2J$. The ground level is a doublet. The full ring calculation agrees: a double level at 15.93 meV lies below a single one at 16.58 meV. The three-site formula errs by at most 9.4% of $J$ at the two phases compared, $f=1/4$ and $1/2$.

Time reversal does not forbid this case. It changes $f$ to $-f$, and $-1/2$ differs from $1/2$ by a whole turn, which merely relabels $k$. One can even make $H$ real by absorbing the phase into the wavefunction, but that function must then change sign after one circuit. Its modulus does not, so $|\psi|$ is no longer an allowed trial function and the first part of the proof fails. An electronic state that changes sign when the proton goes round has the same effect. A real potential alone does not exclude this; the assumption of a single-valued wavefunction does.

A laboratory magnet is far from this case. At 10 T along the axis the ring encloses $5.5\times10^{-5}$ flux quanta, and the doublet of a bare proton would split by about 88 neV. In a neutral hydroxyl the electrons that move with the proton screen part of its charge, so the orbital splitting is expected to be smaller.

**Q.** How much of this survives on real silica?

**A.** The order of levels survives as long as the three sites stay equivalent, but the numbers depend strongly on the barrier. The 50 meV is a round choice, not a computed surface property. For the small molecule H₃SiOH, an MP2 estimate of the barrier is about 20 meV. With the Si–O–H angle and the tilt of the SiH₃ group relaxed, two triple-zeta basis sets give 19 and 20 meV, while two double-zeta sets give 26 and 30 meV. The value is therefore uncertain by several meV, and a surface group may differ. At 20 meV the ring splitting is 1.89 meV, and the three-site formula becomes poor: at $f=1/2$ its largest error is about 52% of $J$, against 9.4% for the 50 meV barrier. The table changes one assumption at a time, with the barrier held fixed.

| Model | Singlet–doublet splitting (meV) |
|---|---:|
| Rigid ring | 0.62 |
| Radial vibration, chosen quantum 100 meV | 0.82 |
| Oxygen free to recoil, rough estimate | 0.74 |
| Lattice that relaxes around the proton | 0.49 |

The second row overstates the effect for a hydroxyl, because the direction away from the axis lies mostly along the stiff O–H bond. With a stretch quantum of 460 meV, a bend quantum of 100 meV and an Si–O–H angle of 118°, the splitting is 0.73 meV. The third row is the limit of an unbound oxygen: held harmonically with a quantum between 15 and 100 meV, the oxygen gives 0.69 to 0.64 meV.

The last row uses the three-site model, with a lattice force that depends only on which site is occupied. It has two lattice modes of quantum $\hbar\Omega=30$ meV and a relaxation energy $\lambda=5$ meV, both chosen. Let the lattice, of effective mass $\mathcal M$, shift by $D$ in a different direction for each site, the directions being 120° apart. Then $\lambda=\tfrac12\mathcal M\Omega^2D^2$, and two shifted positions lie $\sqrt3D$ apart. The overlap of their Gaussian ground states is

$$\exp\left(-\frac{\mathcal M\Omega\,3D^2}{4\hbar}\right)=\exp\left(-\frac{3\lambda}{2\hbar\Omega}\right)=e^{-0.25}=0.78 .$$

Within this three-site model, the factor multiplies $J$ when $3J\ll\hbar\Omega$, as here. If the force instead varies smoothly with the proton's angle, the lattice also responds during the hop, and the reduction can be weaker. On the full ring, with the same $\lambda$ and $\Omega$ and a force of constant size that points along the proton's angle, the splitting falls only to 0.56 meV. In both models the singlet stays lowest.

The assumption most exposed in a glass is the equivalence of the sites. If one site is lower by just 1 meV, the doublet splits, the three lowest levels are separated by successive gaps of 0.96 and 0.30 meV, and 89% of the ground-state probability sits in the low site. These numbers are for a bias shaped as $\cos\phi$; a step or a local bump of the same depth gives a first gap of 0.98 or 0.84 meV and a weight of 90% or 86%. The ground state is still single and nodeless, because that part of the proof never used the rotation. It is no longer shared equally.

Temperature matters as well. With equivalent sites, the singlet holds 68% of the population at 5 K, where $k_BT=0.43$ meV, and 22% at 300 K, where higher levels are occupied too. To find most protons in a singlet below a nearly degenerate doublet, you therefore need a cold sample and sites whose energies match to well within the tunnelling splitting. The numerical output below lists the values of the 50 meV model.

## Values computed for the example and the checks

```
Ring radius: 0.085 nm
Barrier V3: 50.0 meV
Rotational constant B: 2.8719 meV
Harmonic zero-point energy: 17.975 meV
Singlet energy E_A above well bottom: 15.7325 meV
Doublet energy E_E above well bottom: 16.3549 meV
Next level above well bottom: 41.669 meV
Singlet-doublet splitting 3J: 0.6224 meV
Same splitting: 9.972e-23 J
Hopping strength J: 0.2075 meV
Three-site centre energy: 16.1474 meV
E_A from Mathieu value: 15.7325 meV
Splitting from real-space grid: 0.6224 meV
Ground function, minimum/maximum: 0.1844
Nodes of every real doublet function tried: 2
Node angle of even doublet function: 66.34 degrees
Slope magnitude at node: 0.3985 per radian
Energy of doublet modulus: 16.3548 meV
Lift integral, quadrature: -4.5774 meV
Lift integral, node slopes: -4.5774 meV
Energy after best constant lift: 16.0692 meV
Random potentials tested: 60
Smallest gap among them: 1.3134 meV
Splitting at barrier 25 meV: 1.5846 meV
Splitting at barrier 50 meV: 0.6224 meV
Splitting at barrier 100 meV: 0.1145 meV
Half flux quantum, lowest level (double): 15.9312 meV
Half flux quantum, next level: 16.5819 meV
Largest three-site error with flux: 9.44 % of J
Radial vibration quantum (chosen): 100 meV
Splitting with radial motion: 0.8215 meV
Basis shift of that splitting: 1.1e-05 meV
Splitting with oxygen recoil: 0.7383 meV
Site bias (chosen): 1.0 meV
Biased first gap: 0.9567 meV
Biased second gap: 0.2956 meV
Ground weight in lowered site: 0.888
Lattice quantum (chosen): 30 meV
Lattice relaxation energy (chosen): 5 meV
Splitting with lattice dressing: 0.4854 meV
Dressing factor, overlap formula: 0.7788
Magnetic field (chosen): 10 T
Flux through ring: 5.49e-05 flux quanta
Doublet splitting in field: 88.2 neV
Thermal energy at 5 K: 0.431 meV
Singlet population at 5 K: 0.679
Thermal energy at 300 K: 25.852 meV
Singlet population at 300 K: 0.223
```
